**1. The decision**

The formation energy of a charged defect needs the energy of an electron exchanged with the host crystal. Two numbers offer themselves: the highest occupied Kohn–Sham eigenvalue of the neutral perfect crystal, ε_v, and the total-energy difference E(N) − E(N−1) between a neutral and a singly ionized perfect supercell. They agree in the limit of a large supercell, and the second carries an error inversely proportional to the supercell volume. The first is therefore the one to use.

For a supercell of M primitive cells the relation is

E_M(N) − E_M(N−1) = ε_v − U/(2M) + O(1/M²).   (1)

U is a finite energy, of either sign, belonging to one primitive cell. The conditions are:

- The crystal is an insulator with fixed nuclei, and every edge of the supercell grows in the limit.
- The functional is local or semilocal and smooth in the density. Hybrid functionals, whose exchange has a long-range convention of its own, are not covered.
- The wavevectors of the supercell include that of the valence-band maximum (VBM).
- The hole stays in the Bloch state at the VBM.

Both sides of (1) belong to the chosen approximate functional. The equation does not say that ε_v is the measured ionization energy.

**2. Energy and potential zero**

Hartree atomic units are used. With spin-orbital occupations f_i and density n = Σ_i f_i |ψ_i|², the energy is

E = Σ_i f_i ⟨ψ_i|−½∇²|ψ_i⟩ + ∫ v_ext n dr + E_H[n] + E_xc[n] + E_nn.

The nuclear term E_nn is the same for N and N−1 electrons and cancels. For a supercell of volume Ω and n(r) = Σ_G n_G exp(iG·r), the Hartree energy is

E_H = (Ω/2) Σ_{G≠0} w(G) |n_G|²,  w(G) = 4π/G² in three dimensions.

Leaving out G = 0 sets the cell average of the Hartree potential to zero. In the ionized cell it also supplies a uniform background that compensates the missing electron.

An infinite crystal has no absolute potential zero, so the two sides of (1) must share one. Add a constant C to the potential felt by the electrons. Every eigenvalue rises by C, and the energy rises by CN. The difference then changes by

CN − C(N−1) = C,

the same as the eigenvalue. This matters with pseudopotentials, whose non-Coulomb part can have a nonzero cell average C. If a code includes C in its eigenvalues but multiplies it by the fixed ionic charge in the energy, instead of by the actual number of electrons, the energy difference lacks C and the comparison fails by that amount at every size.

**3. From an energy difference to an eigenvalue**

Remove a fraction λ of an electron from the highest occupied spin orbital, labelled H, so that f_H = 1 − λ. Let all orbitals relax. The functional derivative of the density-dependent terms is the Kohn–Sham potential, so

dE/df_H = ⟨ψ_H|Ĥ|ψ_H⟩ + Σ_i f_i [⟨dψ_i/df_H|Ĥ|ψ_i⟩ + ⟨ψ_i|Ĥ|dψ_i/df_H⟩].

Since Ĥψ_i = ε_i ψ_i, the bracket equals

ε_i d⟨ψ_i|ψ_i⟩/df_H = 0,

because the orbitals stay normalized. This leaves Janak's theorem, dE/df_H = ε_H. With df_H = −dλ,

dE/dλ = −ε_H(λ).

Integration from λ = 0, where the energy is E(N), to λ = 1, where it is E(N−1), gives

E(N) − E(N−1) = ∫₀¹ ε_H(λ) dλ.   (2)

No large-size argument has entered. Equation (2) requires that the self-consistent solution follow one continuous branch as λ grows. What remains is to find how far ε_H moves while the electron is removed.

**4. The eigenvalue shift**

A Bloch state is a periodic function times a phase factor, so its density has the primitive period. Normalized in the supercell, the VBM state has

|ψ_v(r)|² = h(r)/M,  ∫_cell h dr = 1,

where "cell" means one primitive cell. Removing λ electrons changes the density directly by −λh/M. The potential changes in response, and the filled orbitals adjust to it.

Let δv be the change of potential. To first order a filled orbital acquires

δψ_i = Σ_c ψ_c ⟨ψ_c|δv|ψ_i⟩/(ε_i − ε_c),

with c running over empty states. Mixing among equally filled states leaves the density unchanged, because their contributions cancel in pairs. The density response of the filled bands is therefore

(χ₀δv)(r) = 2 Re Σ_i Σ_c f_i ψ_i*(r) ψ_c(r) ⟨ψ_c|δv|ψ_i⟩/(ε_i − ε_c).

A potential with the primitive period couples only states of equal wavevector. The denominators are then at least as large in magnitude as the smallest direct gap, and χ₀ stays finite as M grows. The incomplete filling of the hole orbital alters this response by a weight of order 1/M times a potential of order 1/M, which is second order.

The potential change is δv = Kδn, where K contains the Hartree kernel without G = 0 and the second functional derivative of E_xc. (E_xc is taken here to depend on the total density; for a spin-density functional δn, h, K and χ₀ carry spin indices, the steps are the same, and U takes a different value.) Thus

δn = −(λ/M) h + χ₀Kδn.

Moving the last term to the left and inverting,

δn = −(λ/M) (1 − χ₀K)⁻¹ h.

The inverse exists if the neutral crystal is stable against density changes of the primitive period. First-order perturbation theory for the eigenvalue gives

δε_H = ∫_supercell |ψ_v|² δv dr = M ∫_cell (h/M) δv dr = ∫_cell h δv dr.

The factor M counts identical cells and cancels the normalization of the state. Inserting δv = Kδn,

ε_H(λ) = ε_v − λU/M + O(1/M²),   (3)

U = ⟨h|K(1 − χ₀K)⁻¹|h⟩,   (4)

with the inner product taken over one primitive cell. Substituting (3) into (2) and using ∫₀¹ λ dλ = ½ gives (1).

If several bands are degenerate at the VBM wavevector, the coefficient U depends on which combination is emptied. The limit survives, because a potential change of order 1/M moves each of these levels by at most that order.

The physical content is dilution. The removed electron was spread over M cells, so each cell sees a charge change of 1/M and a potential change of the same order. Let e(x) be the energy per primitive cell when a hole weight x per cell is held entirely in the VBM Bloch state, not spread over the top of the band as in a doped crystal. Apart from the wavevector-sum error discussed below,

E_M(N−λ) = M e(λ/M).

The energy difference M[e(0) − e(1/M)] tends to −e′(0), which is ε_v.

These formulas use filled-band sums over the wavevectors of the supercell in place of integrals over the Brillouin zone. For a gapped crystal the summed quantities are smooth and periodic in wavevector. The error of a uniform sum consists of their Fourier coefficients at nonzero supercell lattice vectors, and for a smooth function these fall faster than any inverse power of the supercell edge. Multiplication by M does not change that, so this error does not compete with U/(2M) at large size.

**5. The sign of U**

Define the interacting response χ = (1 − χ₀K)⁻¹χ₀. From

(1 − χ₀K)⁻¹ = 1 + (1 − χ₀K)⁻¹χ₀K

it follows that

U = ⟨h|K|h⟩ + ⟨Kh|χ|Kh⟩.   (5)

The first term is the self-interaction of the hole density with the other electrons frozen. Its Hartree part is positive or zero, while a local exchange–correlation part is negative when its energy density has a negative second derivative with respect to n, as for the −c n^{4/3} with c > 0 of the model below. The second term describes relaxation and cannot be positive. To see this, add a static potential v₁ to a neutral crystal in its ground state. The energy is the minimum, over trial states, of expressions linear in v₁, and such a minimum is a concave function of v₁. The density responds as δn = χ₀(v₁ + Kδn), that is δn = χv₁. For the potential sv₁, stationarity of the energy gives dE/ds = ∫ n v₁ dr = ∫ n₀v₁ dr + s⟨v₁|χ|v₁⟩, with n₀ the unperturbed density. The second-order part of the energy at s = 1 is thus ½⟨v₁|χ|v₁⟩, which by concavity cannot exceed zero. The choice v₁ = Kh gives the second term of (5).

Relaxation thus lowers U. It can make U negative only if the exchange–correlation part of K is attractive enough to outweigh the Hartree repulsion for some density change. If K has no negative eigenvalue, as for the Hartree kernel alone, K(1 − χ₀K)⁻¹ has none either, and U stays positive or zero however strongly the crystal relaxes. When U is negative, the energy difference approaches ε_v from above.

**6. Where the limit fails or slows down**

*The VBM wavevector is missing.* The highest level in the calculation then lies below the true VBM. For a parabolic band edge the shortfall is proportional to the square of the distance to the nearest available wavevector. For a supercell of edge L that distance is at most of order 1/L, so the shortfall is at most of order 1/L².

*Several wavevectors are sampled in the ionized supercell.* With N_k equally weighted points, one spin orbital holds 1/N_k electron per supercell. Removing one electron per supercell empties N_k spin orbitals, and once N_k exceeds the degeneracy of the VBM, spin included, they cannot all sit there. By Janak's theorem the energy difference is an average over the emptied levels, each taken as it stands while it is being emptied. In the neutral crystal some of these levels lie below ε_v. Equation (1) describes a single hole in the whole periodic system.

*The hole localizes.* If a localized hole lies lower than the periodic solution by an energy E_loc that survives at large size, the ionized energy drops by E_loc and

E(N) − E(N−1) → ε_v + E_loc.

This can happen when the nuclei relax around the hole, or with fixed nuclei if the functional favours it. The resulting number describes a trapped hole and is not the band-edge reference.

**7. Use in a defect formation energy**

Let μ_e be the energy of an electron in the reservoir. A defect of charge q has given q electrons to the reservoir, so

E_f(q) = E_D(q) − E_bulk − Σ_i n_i μ_i + qμ_e,

where n_i atoms of species i, with chemical potential μ_i, have been added. The Fermi energy E_F is measured from the point at which moving an electron from the top of the valence band into the reservoir costs nothing:

E(N−1) + μ_e − E(N) = 0.

At that point μ_e = E(N) − E(N−1), which tends to ε_v. In general, then,

μ_e = ε_v + E_F.

Using the finite-size difference instead of ε_v would add the error −qU/(2M) to the formation energy, to leading order.

The eigenvalue comes from the bulk cell, whereas E_D(q) comes from another cell that may have a different potential zero. Suppose the electron potential energy far from the defect is higher by Δv than in the bulk, owing to a constant electrostatic offset. The defect cell contains q fewer electrons than protons, so the offset has changed its energy by −qΔv. Adding qΔv restores the common zero:

E_f(q) = E_D(q) − E_bulk − Σ_i n_i μ_i + q(ε_v + Δv + E_F).

The interaction of a localized defect charge with its periodic images is a separate error. As a Coulomb energy it scales as q²/L, more slowly than the 1/M of a spread-out hole in three dimensions. Equation (1) does not correct it. If the image correction already includes a potential offset, that offset must not be counted again in Δv.

**8. A model crystal**

The numerical check solves a one-dimensional crystal with period a = 6 bohr and two electrons per cell. The external potential is −A cos(2πx/a) with A = 0.4 hartree. Electrons repel as 1/√(x² + b²) with b = 1 bohr, and the exchange–correlation energy is −c∫n^{4/3} dx with c = 0.5 atomic units. The functional depends on the total density, so the two spin levels shift together. The derivation carries over with w(G) replaced by the Fourier transform of this repulsion.

The VBM lies at the zone boundary π/a. Supercell wavevectors are multiples of 2π/(Ma), so even M includes it. The neutral crystal gives

ε_v = −0.461764 hartree = −12.565 eV.

For M = 24 the total energies give

E(N) − E(N−1) = −20.375846 + 19.914374 = −0.461472 hartree = −12.557 eV.

This lies 0.292 millihartree above ε_v. Other sizes show the trend:

M = 4: 1.915 millihartree above ε_v
M = 8: 0.897 millihartree
M = 12: 0.590 millihartree

The coefficient can be found in two ways. Linear response of the neutral crystal, equation (4), gives U = −0.01383 hartree, so U/2 = −0.00691 hartree. From total energies one forms

y(M) = M{ε_v − [E(N) − E(N−1)]},

which should behave as U/2 + B/M with some constant B. The combination 2y(24) − y(12) removes B:

2(−0.006997) − (−0.007083) = −0.00691 hartree.

The two values agree to the digits shown. At M = 24 the leading term predicts an excess of 0.00691/24 hartree = 0.288 millihartree, about 1% below the computed one. At M = 4 it predicts 1.73 millihartree, about 10% below, a gap of about 0.19 millihartree. The coarse wavevector set supplies about 0.05 millihartree of it: the neutral top level at M = 4 is −0.461705 hartree instead of ε_v, which adds 0.059 millihartree, and a slightly smaller eigenvalue shift takes back about 0.01. The remaining 0.14 millihartree or so lies beyond the leading term of (1).

The factor ½ in (1) is visible in the eigenvalues. In the ionized cell with M = 24 the top level is −0.461177 hartree, which is 0.587 millihartree above ε_v and about twice the excess of the energy difference. The energy difference averages the level over the removal, while this eigenvalue belongs to its end point. For M = 4, integrating the level over fractional occupations gives −0.459849 hartree, in agreement with the total-energy difference, as (2) requires.

The negative U needs both relaxation and the exchange–correlation attraction. With the exchange–correlation potential held fixed, only the Hartree kernel responds, and U stays positive even after full relaxation. The frozen term in (5) is +0.00375 hartree, and the relaxation term is

−0.01383 − 0.00375 = −0.01758 hartree.

A negative U does not by itself mean that the hole localizes. It describes density changes with the primitive period, for which the G = 0 Hartree term is absent, whereas a modulation over a longer distance costs Hartree energy. The ionized results above were obtained with the primitive period imposed on the density. In a test with M = 4 this constraint was lifted: a 2% density modulation with the length of the supercell died away and the calculation returned to the periodic solution. That establishes stability against this disturbance at this size, and no more.

Odd M shows the cost of missing the VBM. The nearest wavevector is π/(Ma) away, and the neutral top level falls short of ε_v by 2.68 millihartree for M = 7 and 0.599 millihartree for M = 15. Multiplied by M², these are 131 and 135 millihartree, equal within 3%, as a nearly parabolic band edge requires. At M = 7 this shortfall is larger than the 0.897 millihartree by which the energy difference misses ε_v at M = 8. Locating the band edge in the neutral primitive cell, with wavevectors that include it, removes the shortfall and needs no ionized calculation.

Computed values

Only the program's output is given here, without the listing.

```
period a = 6.0 bohr
external amplitude A = 0.4 hartree
softening length b = 1.0 bohr
exchange-correlation strength c = 0.5 atomic units
grid points per primitive cell = 20
neutral VBM, M=24: -0.461764 hartree = -12.5652 eV
Kohn-Sham gap, M=12: 0.29811 hartree
M, E(N) [hartree], E(N-1) [hartree]
  4 -3.395849 -2.936000
  6 -5.093958 -4.633407
  8 -6.791949 -6.331082
 12 -10.187923 -9.726750
 24 -20.375846 -19.914374
M, E(N)-E(N-1) [hartree], its excess over VBM [millihartree]
  4 -0.459849 1.9149
  6 -0.460551 1.2128
  8 -0.460867 0.8968
 12 -0.461174 0.5903
 24 -0.461472 0.2915
M, neutral top level, ionized top level [hartree]
  4 -0.461705 -0.457832
  6 -0.461762 -0.459275
  8 -0.461764 -0.459936
 12 -0.461764 -0.460569
 24 -0.461764 -0.461177
M, M*(VBM - [E(N)-E(N-1)]) [hartree]
  4 -0.007659
  6 -0.007277
  8 -0.007174
 12 -0.007083
 24 -0.006997
same, extrapolated from M=12 and 24: -0.006910 hartree
U/2 from linear response: -0.006914 hartree
U screened: -0.013828 hartree; unscreened: 0.003753 hartree
integral of top eigenvalue, M=4: -0.45984895 hartree
total-energy difference, M=4: -0.45984895 hartree
energy error after disturbance, M=4: 5.1e-14 hartree
top level below VBM, M=7: 2.6765 millihartree
top level below VBM, M=15: 0.5988 millihartree
ratio of M^2*shortfall, M=7 to M=15: 0.9734
VBM change, 20 to 30 grid points, M=4: 2.5e-12 hartree
M=24 difference: -12.5573 eV
no test failed
```
